# Polarizability of a finite square well between box and delta limits: verification in Python

```python
"""Polarizability of the ground state of a finite one-dimensional square well.

V(x) = -V0 for |x| < a, 0 outside; field term -q F x; energy shift -alpha F^2/2.
k: wave number inside, kappa: decay constant outside,
theta = k a, u = kappa a, b = 1 + u, w = a sqrt(2 m V0)/hbar.
Result under test:
 alpha = (m q^2 a^4/hbar^2) * [5/(4 theta^4) - (4 b^3+5)/(12 theta^2 u^2 b)
                              + (4 b^2+1)/(4 u^4 b)]
Limits: infinite box 4(15-pi^2)/(3 pi^4) m q^2 a^4/hbar^2,
        delta well   5 m q^2/(4 hbar^2 kappa^4).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq


def ground_state(w):
    """Return theta and u of the even ground state."""
    theta = brentq(lambda t: t - w * np.cos(t), 0.0, np.pi / 2,
                   xtol=1e-16, rtol=1e-15)
    return theta, w * np.sin(theta)


def formula_terms(theta, u):
    b = 1 + u
    return (5 / (4 * theta**4),
            -(4 * b**3 + 5) / (12 * theta**2 * u**2 * b),
            (4 * b**2 + 1) / (4 * u**4 * b))


def reduced_alpha(w):
    """Closed form in units of m q^2 a^4 / hbar^2."""
    return sum(formula_terms(*ground_state(w)))


def sine_basis_matrices(a, depth, hbar2_over_m, wall, size=600):
    """Hamiltonian and position matrices between hard walls at +-wall."""
    n = np.arange(1, size + 1)
    diff = n[:, None] - n[None, :]
    total = n[:, None] + n[None, :]
    q = np.pi / (2 * wall)

    def window(j):
        return np.cos(j * np.pi / 2) * 2 * a * np.sinc(j * a / (2 * wall))

    def position(j):
        safe = np.where(j == 0, 1, j)
        return np.where(j % 2 != 0, -2 / (safe * q)**2, 0.0)

    inside = (window(diff) - window(total)) / (2 * wall)
    x_matrix = (position(diff) - position(total)) / (2 * wall)
    h_matrix = np.diag(hbar2_over_m * (n * q)**2 / 2) - depth * inside
    return h_matrix, x_matrix


def alpha_sum_over_states(h_matrix, x_matrix):
    energies, states = eigh(h_matrix)
    dipoles = states[:, 1:].T @ (x_matrix @ states[:, 0])
    return 2 * np.sum(dipoles**2 / (energies[1:] - energies[0]))


# Response function chi: (H0 - E0) chi = x psi0, with hbar = m = a = 1
x, k, kap = sp.symbols("x k kappa", positive=True)
amp = sp.sqrt(kap / (1 + kap))
C = (1 + kap)**2 / (2 * k * kap**2)
D = (1 + kap) * (k**2 - kap) / (2 * k**2 * kap**2)
psi_in = amp * sp.cos(k * x)
psi_out = amp * sp.cos(k) * sp.exp(-kap * (x - 1))
chi_in = amp * (C * sp.sin(k * x) - x**2 * sp.sin(k * x) / (2 * k)
                - x * sp.cos(k * x) / (2 * k**2))
chi_out = psi_out * (x**2 / (2 * kap) + x / (2 * kap**2) - D)
residual_in = -sp.diff(chi_in, x, 2) / 2 - k**2 * chi_in / 2 - x * psi_in
residual_out = -sp.diff(chi_out, x, 2) / 2 + kap**2 * chi_out / 2 - x * psi_out
assert sp.simplify(residual_in) == 0
assert sp.simplify(residual_out) == 0

args = (x, k, kap)
f_psi_in, f_psi_out, f_chi_in, f_chi_out = [
    sp.lambdify(args, e, "numpy") for e in (psi_in, psi_out, chi_in, chi_out)]
slope_in = sp.lambdify(args, sp.diff(chi_in, x), "numpy")
slope_out = sp.lambdify(args, sp.diff(chi_out, x), "numpy")

print("Closed form against sum over states (unit m q^2 a^4/hbar^2)")
for w in (0.8, 2.0, 6.0):
    th, u = ground_state(w)
    closed = reduced_alpha(w)
    # matching, normalization and the response integral
    assert np.isclose(f_chi_in(1.0, th, u), f_chi_out(1.0, th, u), rtol=1e-9)
    assert np.isclose(slope_in(1.0, th, u), slope_out(1.0, th, u),
                      rtol=1e-9, atol=1e-10)
    far = 1 + 40 / u
    norm = 2 * (quad(lambda s: f_psi_in(s, th, u)**2, 0, 1)[0]
                + quad(lambda s: f_psi_out(s, th, u)**2, 1, far, limit=200)[0])
    assert abs(norm - 1) < 1e-8
    integral = 4 * (
        quad(lambda s: s * f_psi_in(s, th, u) * f_chi_in(s, th, u), 0, 1)[0]
        + quad(lambda s: s * f_psi_out(s, th, u) * f_chi_out(s, th, u),
               1, far, limit=200)[0])
    assert np.isclose(integral, closed, rtol=1e-7)
    # explicit sum over states; tolerance covers the finite sine basis
    h, xm = sine_basis_matrices(1.0, w**2 / 2, 1.0, 1 + 14 / u)
    summed = alpha_sum_over_states(h, xm)
    assert np.isclose(summed, closed, rtol=1e-4)
    print(f"  w = {w:.1f}: closed {closed:.6f}, sum {summed:.6f}")

# Infinite box from its own states (half-width 1)
box_sum = 0.0
for n in range(2, 42, 2):
    d = quad(lambda s: np.cos(np.pi * s / 2) * s * np.sin(n * np.pi * s / 2),
             -1, 1, limit=200)[0]
    box_sum += 2 * d**2 / ((n**2 - 1) * np.pi**2 / 8)
box = 4 * (15 - np.pi**2) / (3 * np.pi**4)
assert np.isclose(box_sum, box, rtol=1e-7)
assert np.isclose(reduced_alpha(1e5), box, rtol=1e-4)


# Delta well from its odd continuum states (kappa = 1)
def continuum_dipole(p):
    return 2 / np.sqrt(np.pi) * quad(lambda s: s * np.exp(-s), 0, 50,
                                     weight="sin", wvar=p)[0]


delta_sum = quad(lambda p: 4 * continuum_dipole(p)**2 / (p**2 + 1),
                 0, 30, limit=200)[0]
delta = 5 / 4
assert np.isclose(delta_sum, delta, rtol=1e-6)
assert np.isclose(reduced_alpha(0.01) * 0.01**8, delta, rtol=1e-3)

# Leading corrections to both limits
u_small = ground_state(0.03)[1]
delta_coeff = (reduced_alpha(0.03) * u_small**4 - delta) / u_small**2
assert abs(delta_coeff - 1) < 1e-2
u_large = ground_state(1000.0)[1]
box_coeff = (reduced_alpha(1000.0) / (box * (1 + 1 / u_large)**4) - 1) * u_large**3
box_coeff_expected = (11 / 9 - 25 / (3 * np.pi**2)) / box
assert np.isclose(box_coeff, box_coeff_expected, rtol=2e-2)

# Monotonic passage between the limits, sampled on a grid
grid = np.logspace(-1, 2.5, 300)
alpha_grid = np.array([reduced_alpha(w) for w in grid])
u_grid = np.array([ground_state(w)[1] for w in grid])
assert np.all(np.diff(alpha_grid) < 0)
assert np.all(np.diff(alpha_grid * u_grid**4) > 0)

print("Limiting values")
print(f"  box, formula / state sum: {box:.6f} / {box_sum:.6f} m q^2 a^4/hbar^2")
print(f"  delta, formula / continuum: {delta:.6f} / {delta_sum:.6f}"
      " m q^2/(hbar^2 kappa^4)")
print(f"  (alpha kappa^4 - 5/4)/u^2 at w = 0.03: {delta_coeff:.4f}")
print(f"  u^3 * relative error of widened box at w = 1000: {box_coeff:.3f}")
print(f"  its predicted limit: {box_coeff_expected:.3f}")
print("Interpolation (dimensionless, hbar = m = q = 1)")
print("  w, u, alpha/a^4, alpha*kappa^4, alpha/alpha_box(a+1/kappa)")
for w in (0.1, 0.3, 1.0, 3.0, 10.0, 30.0, 100.0):
    u = ground_state(w)[1]
    al = reduced_alpha(w)
    print(f"  {w:5.1f} {u:10.5f} {al:12.5g} {al * u**4:12.5g}"
          f" {al / (box * (1 + 1 / u)**4):10.5g}")

# Worked example: electron, lengths in nm and energies in eV
a_nm, depth_ev, field = 0.5, 1.0, 0.01
h2m = const.hbar**2 / const.m_e / const.e * 1e18
w = a_nm * np.sqrt(2 * depth_ev / h2m)
theta, u = ground_state(w)
kappa = u / a_nm
binding = h2m * kappa**2 / 2
terms = formula_terms(theta, u)
unit = a_nm**4 / h2m
alpha = unit * sum(terms)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
alpha_au = alpha * hartree_ev / bohr_nm**2
shift = -alpha * field**2 / 2
h, xm = sine_basis_matrices(a_nm, depth_ev, h2m, a_nm + 14 / kappa)
e_zero = eigh(h, eigvals_only=True)[0]
e_field = eigh(h - field * xm, eigvals_only=True)[0]
assert np.isclose(e_zero, -binding, rtol=1e-5)
assert np.isclose(e_field - e_zero, shift, rtol=1e-3)
kappa_strength = 2 * a_nm * depth_ev / h2m

print("Worked example: electron in a model well")
print(f"  half-width a = {a_nm} nm, depth V0 = {depth_ev} eV")
print(f"  hbar^2/m = {h2m:.6f} eV nm^2")
print(f"  w = {w:.5f}, theta = {theta:.5f}, u = {u:.5f}")
print(f"  kappa = {kappa:.5f} 1/nm, binding energy = {binding:.5f} eV")
print("  three terms of the bracket: " + ", ".join(f"{t:.6f}" for t in terms))
print(f"  bracket = {sum(terms):.6f}, m a^4/hbar^2 = {unit:.6f} nm^2/eV")
print(f"  alpha = {alpha:.6f} e^2 nm^2/eV")
print(f"  alpha = {alpha_au:.3f} atomic units")
print(f"  field = {field} V/nm")
print(f"  (e F/kappa)/binding = {field / kappa / binding:.5f}")
print(f"  Stark shift, formula = {shift * 1e6:.4f} micro-eV")
print(f"  Stark shift, diagonalized = {(e_field - e_zero) * 1e6:.4f} micro-eV")
print("  Comparison polarizabilities in e^2 nm^2/eV")
print(f"  box of half-width a: {unit * box:.6f}")
print(f"  box of half-width a+1/kappa: {unit * box * (1 + 1 / u)**4:.6f}")
print(f"  delta well of equal kappa: {delta / (h2m * kappa**4):.6f}")
print(f"  delta well of equal strength: {delta / (h2m * kappa_strength**4):.6f}")
print("all tests passed")
```

Printed output:

```
Closed form against sum over states (unit m q^2 a^4/hbar^2)
  w = 0.8: closed 28.093226, sum 28.093338
  w = 2.0: closed 0.598961, sum 0.598960
  w = 6.0: closed 0.134382, sum 0.134382
Limiting values
  box, formula / state sum: 0.070225 / 0.070225 m q^2 a^4/hbar^2
  delta, formula / continuum: 1.250000 / 1.250000 m q^2/(hbar^2 kappa^4)
  (alpha kappa^4 - 5/4)/u^2 at w = 0.03: 0.9998
  u^3 * relative error of widened box at w = 1000: 5.365
  its predicted limit: 5.381
Interpolation (dimensionless, hbar = m = q = 1)
  w, u, alpha/a^4, alpha*kappa^4, alpha/alpha_box(a+1/kappa)
    0.1    0.00993   1.2836e+08       1.2501     17.111
    0.3    0.08512        23951       1.2571     12.912
    1.0    0.67361        8.272       1.7031     3.0913
    3.0    2.76239      0.27032       15.741     1.1186
   10.0    9.89758      0.10364        994.6     1.0042
   30.0   29.96146     0.080095        64544     1.0002
  100.0   99.98791     0.073077   7.3042e+06          1
Worked example: electron in a model well
  half-width a = 0.5 nm, depth V0 = 1.0 eV
  hbar^2/m = 0.076200 eV nm^2
  w = 2.56158, theta = 1.11880, u = 2.30434
  kappa = 4.60869 1/nm, binding energy = 0.80924 eV
  three terms of the bracket: 0.797809, -0.566554, 0.119875
  bracket = 0.351130, m a^4/hbar^2 = 0.820214 nm^2/eV
  alpha = 0.288002 e^2 nm^2/eV
  alpha = 2798.617 atomic units
  field = 0.01 V/nm
  (e F/kappa)/binding = 0.00268
  Stark shift, formula = -14.4001 micro-eV
  Stark shift, diagonalized = -14.4001 micro-eV
  Comparison polarizabilities in e^2 nm^2/eV
  box of half-width a: 0.057599
  box of half-width a+1/kappa: 0.243539
  delta well of equal kappa: 0.036362
  delta well of equal strength: 0.000553
all tests passed
```
